Contact resistivity when the sheet resistance changes beneath the contact

**Problem**

A conducting film has sheet resistance R_sh where it is bare and R_sk beneath its metal contacts. Pairs of identical contacts of length L (along the current) and width W are separated by gaps d, and the resistance R(d) of each pair is measured. The specific contact resistivity ρ_c is defined by the current density through the interface, J = V/ρ_c, where V is the local potential difference between film and metal.

Standard transfer-length analysis fits a straight line to R(d). It then assumes that the sheet resistance is the same everywhere and that the contacts are long compared with the transfer length.

(a) Find the contact resistance R_c when R_sk differs from R_sh.

(b) Show that for R_sk = 2R_sh the standard analysis overestimates ρ_c by a factor that tends to exactly two as the contacts become long. Find the factor at finite L.

(c) An electron gas at an AlGaN/GaN interface has density 1.0×10¹³ cm⁻² in the gap and half that beneath recessed contacts. The mobility is 1600 cm²/Vs in both regions, ρ_c = 1.0×10⁻⁵ Ω cm², L = 50 µm and W = 100 µm. What does the standard analysis report, and how far do the neglected effects move the factor?

Assume that the metal is an equipotential, that the current in the film is diffusive and one-dimensional, that the interface is linear, and that the sheet resistance changes abruptly at the contact edge.

**Hints**

1. Beneath the contact, write one equation for the voltage drop along the film and one for the current lost to the metal. No current leaves the film at the far end of the contact.

2. Ask which sheet resistance sets the slope of R(d), and which enters the intercept.

3. The standard analysis divides the contact resistance by the fitted slope to get a length. Follow that length through to the reported resistivity before putting in any numbers.

4. In part (c), most of the neglected effects add a fixed amount to R_c. Find how the reported resistivity depends on R_c.

**Solution**

*(a) The contact resistance*

Let x run inward from the edge of the contact that faces the gap, from x = 0 to x = L. Let I(x) be the film current in the direction of increasing x, and V(x) the film potential minus the metal potential. A strip of length dx has resistance R_sk dx/W, and the potential falls in the direction of the current:

dV/dx = −R_sk I/W.

The same strip passes a current V W dx/ρ_c up into the metal, and the film current decreases by that amount:

dI/dx = −W V/ρ_c.

Differentiating the first equation and inserting the second, the two minus signs cancel and so do the widths:

d²V/dx² = (R_sk/ρ_c) V = V/L_T², with L_T = √(ρ_c/R_sk).

The transfer length L_T is the distance over which the current moves from film to metal. It contains the sheet resistance beneath the contact, because that is where the transfer happens.

The general solution is

V = A cosh((L − x)/L_T) + B sinh((L − x)/L_T).

The current follows from I = −(W/R_sk) dV/dx. Differentiating L − x gives another minus sign, so

I = (W/(R_sk L_T)) [A sinh((L − x)/L_T) + B cosh((L − x)/L_T)].

At x = L the hyperbolic sine vanishes and the cosine is one, so I(L) = 0 requires B = 0. The contact resistance is the ratio of voltage to current at the front edge:

R_c = V(0)/I(0) = (R_sk L_T/W) coth(L/L_T).

Since R_sk L_T = √(R_sk ρ_c),

R_c W = √(R_sk ρ_c) coth(L/L_T).

At the other contact of the pair both V and I change sign, so R_c is the same. For a long contact the hyperbolic cotangent tends to one, and R_c depends on R_sk and ρ_c through their product alone. For L much smaller than L_T, coth(L/L_T) tends to L_T/L and R_c tends to ρ_c/(LW): the interface then conducts uniformly over its whole area, and the sheet resistance drops out.

*(b) What the standard analysis reports*

The bare gap and the two contacts are in series:

R(d) = R_sh d/W + 2R_c.

Changing d adds or removes bare film only, so the slope R_sh/W says nothing about R_sk. The intercept 2R_c does contain R_sk. The standard analysis obtains an apparent transfer length by dividing R_c by the slope:

L_app = R_c W/R_sh.

For a uniform sheet and long contacts this would be correct, because then R_c W = R_sh L_T. From ρ = R_sh L² it goes on to the apparent resistivity

ρ_app = R_sh L_app² = (R_c W)²/R_sh.

Inserting the true R_c from part (a),

ρ_app = (R_sk/R_sh) ρ_c coth²(L/L_T).

With R_sk = 2R_sh,

ρ_app/ρ_c = 2 coth²(L/L_T) → 2 as L/L_T → ∞.

This is the required result. At any finite length the factor is above two, because coth² = 1 + 1/sinh², and for L much smaller than L_T it is far above two. At L = 3L_T the term 1/sinh² is about 0.01, so the factor exceeds two by about one per cent of its value. Beyond that the excess falls as 4 exp(−2L/L_T), relative to two.

The origin of the error is a count of unknowns. The line supplies two numbers, a slope and an intercept, while the long-contact model has three parameters: R_sh, R_sk and ρ_c. The intercept fixes the product R_sk ρ_c. If R_sk is taken to be half its true value, ρ_c must come out twice too large to keep the product. The straightness of the line gives no warning, since R(d) is linear for any R_sk.

The apparent transfer length is also wrong. For long contacts

L_app = √(R_sk ρ_c)/R_sh = (R_sk/R_sh) L_T = 2L_T.

It follows that putting the correct R_sk into the last step alone makes matters worse: R_sk L_app² = R_sk (2L_T)² = 4ρ_c. If R_sk is known, the consistent long-contact formula is ρ_c = (R_c W)²/R_sk.

*(c) The recessed contact*

The sheet resistance is 1/(e n µ), with n the electron density per area and µ the mobility. This gives R_sh = 390.1 Ω per square in the gap. Half the density at the same mobility gives R_sk = 780.2 Ω per square.

In micrometres, ρ_c = 1.0×10⁻⁵ Ω cm² = 1000 Ω µm². Then

L_T = √(1000/780.2) µm = 1.132 µm,

R_c W = √(780.2 × 1000) Ω µm = 883.3 Ω µm = 0.883 Ω mm.

The ratio L/L_T is 44.2, so the finite-length correction is negligible. The line has slope 390.1/100 = 3.901 Ω/µm and intercept 2 × 883.3/100 = 17.67 Ω. A 5 µm gap therefore measures 19.50 + 17.67 = 37.17 Ω, and a 25 µm gap 115.19 Ω. From this line the standard analysis obtains

L_app = 883.3/390.1 µm = 2.264 µm,

ρ_app = 390.1 × 2.264² Ω µm² = 2000 Ω µm² = 2.0×10⁻⁵ Ω cm².

Both are twice the true values.

For the neglected effects, suppose that something adds an amount δ to R_c W. Since ρ_app is proportional to (R_c W)², the factor becomes

ρ_app/ρ_c = 2 (1 + δ/883.3 Ω µm)².

*Metal resistance.* Let the metal have sheet resistance R_m = 0.1 Ω per square and be probed at its outer end, x = L. In a long contact the film current falls as exp(−x/L_T), so the metal carries the fraction 1 − exp(−x/L_T) of the total. To first order in R_m the added resistance is the added dissipation divided by the square of the total current. The redistribution of current does not enter at this order, because the actual distribution minimises the dissipation at fixed total current. Hence

δ = R_m ∫₀ᴸ (1 − e^(−x/L_T))² dx ≈ R_m (L − 2L_T + L_T/2) = R_m (L − 3L_T/2).

This is 0.1 × (50 − 1.70) = 4.83 Ω µm, and the factor becomes 2.022.

*Position of the step.* If the depleted region reaches 20 nm outside each contact, that strip has 780.2 instead of 390.1 Ω per square. Then δ = 390.1 × 0.02 = 7.8 Ω µm and the factor is about 2.04.

*Gap length.* If every gap is 0.1 µm longer than the value used in the fit, the extra film is shared between two contacts. Then δ = 390.1 × 0.1/2 = 19.5 Ω µm and the factor is 2.089. Gaps that are too short lower it.

*Ballistic resistance.* A degenerate two-dimensional gas has k_F/π conducting modes per unit width, with k_F = √(2πn), and each mode has conductance 2e²/h. Assigning half of the resulting resistance to each contact gives

δ = (1/2)(h/2e²)(π/k_F) = 25.6 Ω µm

at the gap density. Adding all of it in series would give a factor of 2.12. That is an overestimate here, because an amount of this size belongs to an ideal reservoir at the contact edge. In this structure the film continues beneath the metal and gives up its current over a distance of order L_T, which is many mean free paths. The correction does not vanish, however. Halving the density lowers the number of modes by √2 at the edge, and carriers in the extra modes are reflected there. The resistance that this adds depends on how abrupt the step is, and it is not calculated here.

Three assumptions can be judged from the same numbers. The mean free path beneath the contact, ħk_F µ/e, is 59 nm, or 0.052 of L_T, which supports diffusive transport there. That estimate treats the gas as degenerate. With an effective mass of 0.20 electron masses the Fermi energy beneath the contact is 60 meV, against a thermal energy of 25.9 meV at 300 K, so the gas is only moderately degenerate. At a test current of 1 mA the largest voltage across the interface is 8.8 mV, about a third of the thermal voltage kT/e. That alone does not guarantee a linear interface: a current proportional to exp(eV/kT) − 1 would there be nearly a fifth above its linear value. Repeating the measurement at a smaller current is only a weak test. The two contacts of a pair are biased in opposite directions, so the leading deviations from linearity cancel in R(d), and a resistance that stays constant does not prove that each interface is linear.

Set beside real AlGaN/GaN devices, the density, mobility and sheet resistance are rough typical values. The contact resistance of 0.88 Ω mm is on the high side, since good contacts reach a few tenths of an Ω mm. With a smaller ρ_c and the same sheets, R_c W falls as √ρ_c, and each fixed δ above weighs more in proportion. The transfer length shrinks in the same way: at 0.3 Ω mm it is 0.38 µm and the mean free path is 0.15 of it, so the diffusive assumption is less well met. The assumption most open to doubt is the factor of two in sheet resistance itself. A recess or an alloyed contact can change both density and mobility, and the long-contact error follows R_sk/R_sh directly: a ratio of 3 gives a factor of 3, and a ratio of 0.5 makes the standard analysis report half the true ρ_c. Without the additions δ, heating the device changes the long-contact factor only if it changes this ratio. If both mobilities fall by the same proportion, the long-contact factor stays at two, whatever value ρ_c has at the new temperature.

**Variation 1: short contacts**

*The contacts are no longer long, and the analyst keeps the hyperbolic cotangent but still assumes a uniform sheet. What is the error now? What happens if the long-contact result is used to predict a short contact?*

The analyst solves for ρ′ in

√(R_sh ρ′) coth(L √(R_sh/ρ′)) = √(R_sk ρ_c) coth(L √(R_sk/ρ_c)).

For small L use coth u ≈ 1/u + u/3. Each side then takes the form ρ/L + RL/3, with its own ρ and R:

ρ′/L + R_sh L/3 ≈ ρ_c/L + R_sk L/3.

Multiplying by L and rearranging,

ρ′/ρ_c ≈ 1 + (R_sk − R_sh) L²/(3ρ_c).

The error disappears for short contacts, because their resistance hardly depends on the sheet. For the values of part (c), with only L changed, solving the full equation by numerical root finding gives:

- L = 0.3 µm: ρ′/ρ_c = 1.012
- L = 1 µm: 1.120
- L = 2 µm: 1.388
- L = 5 µm: 1.915

The small-L formula gives 1 + 390.1 × 0.09/3000 = 1.012 for the first entry. For the shorter of these contacts the long-contact formula would be far worse: 2coth²(L/L_T) is 29.8 at L = 0.3 µm and 3.99 at L = 1 µm. At L = 5 µm it gives 2.001 against 1.915, a difference of 4.5 per cent.

Now take the pair (R_sh, 2ρ_c) reported for long contacts and predict a contact of length L. The product R_sh × 2ρ_c equals R_sk ρ_c, so the prefactor is right, but the assumed transfer length is √(2ρ_c/R_sh) = 2L_T. With u = L/L_T and the identity coth(u/2) = (1 + cosh u)/sinh u,

predicted R_c / true R_c = coth(u/2)/coth u = (1 + cosh u)/cosh u = 1 + 1/cosh u.

The prediction is right for long contacts and tends to twice the true value for short ones. If the contact is shortened to 0.2 µm with ρ_c and both sheet resistances held fixed, the true R_c W is about 5050 Ω µm and the prediction about 10 030 Ω µm, a ratio of 1.985. The two errors that cancelled in the long contact no longer do so.

**Variation 2: finding the missing parameter**

*Which additional measurement gives ρ_c without assuming R_sk?*

Pass current into the contact from the gap side and measure the voltage between the metal and the film just beyond the far end. That film carries no current, so it sits at the potential V(L). With B = 0, part (a) gives V(L) = A and I(0) = (W A/(R_sk L_T)) sinh(L/L_T). The end resistance is therefore

R_E = V(L)/I(0) = √(R_sk ρ_c)/(W sinh(L/L_T)).

Dividing R_c by R_E removes the common prefactor:

R_c/R_E = cosh(L/L_T).

This fixes L_T without reference to either sheet resistance. The other two parameters follow from part (a), using √(R_sk ρ_c) L_T = ρ_c:

ρ_c = R_c W L_T tanh(L/L_T), R_sk = ρ_c/L_T².

The contact must be moderately short. At L/L_T = 44.2, R_E is smaller than R_c by a factor of order e⁴⁴ and cannot be measured. For L = 2 µm and the other values of part (c), the model gives R_c = 9.365 Ω and R_E = 3.110 Ω. Treating these as data,

cosh(L/L_T) = 3.011, L/L_T = 1.767, L_T = 2/1.767 µm = 1.132 µm,

ρ_c = 9.365 × 100 × 1.132 × 0.943 Ω µm² = 1000 Ω µm² = 1.0×10⁻⁵ Ω cm²,

R_sk = 1000/1.132² ≈ 780 Ω per square.

Here R_c must come from the intercept of a series of contacts that are themselves 2 µm long, since it depends on L. The method still assumes that ρ_c and R_sk are uniform beneath the contact. If either varies with x, the hyperbolic functions no longer apply and the extracted values are effective ones. The method also assumes that R_c contains none of the additions δ from part (c); any that are present shift the extracted ρ_c and R_sk.
